# Correlated Defect Generation and the Weibull Slope of Gate-Stack Breakdown: test program

```python
"""Correlated defect generation and the Weibull slope of dielectric breakdown.

Model: an intact cell turns defective at rate k0*(1+g*m), m = defective face
neighbours. Breakdown = first connected defect path between the electrodes.
Reduced time tau = k0*t; F = failed fraction; slope = dln(-ln(1-F))/dln(t).
Results under test: for n layers and F -> 0, -ln(1-F) = columns*C_n(g)*tau**n,
where C_n is the x**n coefficient of 2g/(1+2g-exp(2gx)); thus the tail slope
is n with or without correlation. For g -> infinity the slope tends to 1.
Between the limits, kinetic Monte Carlo measures the slope.
"""
from heapq import heapify, heappop, heappush
from itertools import permutations, product
from math import exp, factorial
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.stats import poisson

rng = np.random.default_rng(20817)


def lattice(side, layers, diagonal=False):
    """Neighbour lists; the two electrodes are the extra nodes n and n+1."""
    n = side * side * layers
    lists = []
    for z, y, x in product(range(layers), range(side), range(side)):
        near = set()
        for dx, dy, dz in product((-1, 0, 1), repeat=3):
            steps = abs(dx) + abs(dy) + abs(dz)
            if steps == 0 or (steps > 1 and not diagonal):
                continue
            if 0 <= z + dz < layers:
                near.add(((z + dz) * side + (y + dy) % side) * side
                         + (x + dx) % side)
        near.discard((z * side + y) * side + x)
        if z == 0:
            near.add(n)
        if z == layers - 1:
            near.add(n + 1)
        lists.append(tuple(near))
    return lists


def breakdown(due, law, faces, links, place=None):
    """Exact event-driven simulation of one device: (time, defect count).

    due: failure times at the unenhanced rate; law[m]: rate factor;
    faces: neighbours that enhance; links: neighbours that conduct;
    place: optional random relocation of each new defect.
    """
    n = len(due)
    heap = list(zip(due, range(n)))
    heapify(heap)
    done = bytearray(n + 2)
    solid = bytearray(n + 2)
    done[n] = done[n + 1] = solid[n] = solid[n + 1] = 1
    near = [0] * n
    parent = list(range(n + 2))
    enhanced = law[1] != law[0]
    count = 0

    def find(i):
        while parent[i] != i:
            parent[i] = parent[parent[i]]
            i = parent[i]
        return i

    while True:
        t, i = heappop(heap)
        if done[i]:
            continue
        done[i] = 1
        count += 1
        site = i if place is None else place[i]
        solid[site] = 1
        for j in links[site]:
            if solid[j]:
                a, b = find(site), find(j)
                if a != b:
                    parent[a] = b
        if find(n) == find(n + 1):
            return t, count
        if enhanced:
            for j in faces[i]:
                if not done[j]:
                    m = near[j]
                    near[j] = m + 1
                    due[j] = t + (due[j] - t) * law[m] / law[m + 1]
                    heappush(heap, (due[j], j))


def ensemble(thresholds, law, faces, links=None, shuffle=False):
    links = faces if links is None else links
    out = []
    for row in thresholds:
        place = rng.permutation(len(row)).tolist() if shuffle else None
        out.append(breakdown(row.tolist(), law, faces, links, place))
    out = np.array(out)
    return out[:, 0], out[:, 1]


def weibull_slope(times):
    """Maximum-likelihood Weibull slope."""
    x = np.log(times)
    x = x - x.max()
    mean = x.mean()

    def score(beta):
        w = np.exp(beta * x)
        return (w @ x) / w.sum() - mean - 1 / beta
    return brentq(score, 0.02, 500, xtol=1e-6)


def slope_ratio(correlated, random):
    """Slope ratio and its paired-resampling standard error."""
    n = len(correlated)
    draws = []
    for _ in range(60):
        pick = rng.integers(0, n, n)
        draws.append(weibull_slope(correlated[pick])
                     / weibull_slope(random[pick]))
    return (weibull_slope(correlated) / weibull_slope(random),
            float(np.std(draws)))


def additive(g):
    return [1 + g * m for m in range(7)]


class ExactSmallGate:
    """Master equation of the 2 x 2 x 4 lattice, solved by uniformization."""

    def __init__(self, law):
        law = np.array(law, float)
        cells = [(x, y, z) for z in range(4) for y in range(2)
                 for x in range(2)]
        touch = [[j for j, b in enumerate(cells)
                  if sum(abs(p - q) for p, q in zip(a, b)) == 1]
                 for a in cells]
        states = np.arange(2**16)
        reach = states & 15
        for _ in range(16):
            new = reach.copy()
            for i in range(16):
                mask = sum(1 << j for j in touch[i])
                new |= ((reach >> i) & 1) * mask & states
            reach = new
        broken = (reach & (15 << 12)) != 0
        rows, cols, rates = [], [], []
        for i in range(16):
            start = states[~broken & (((states >> i) & 1) == 0)]
            m = sum((start >> j) & 1 for j in touch[i])
            rows.append(start | (1 << i))
            cols.append(start)
            rates.append(law[m])
        rows, cols, rates = map(np.concatenate, (rows, cols, rates))
        leave = np.bincount(cols, rates, minlength=2**16)
        self.clock = leave.max()
        step = (coo_matrix((rates / self.clock, (rows, cols)),
                           shape=(2**16, 2**16)).tocsr()
                + diags(1 - leave / self.clock)).tocsr()
        p = np.zeros(2**16)
        p[0] = 1
        b = [0.0]
        while b[-1] < 1 - 1e-9 and len(b) < 3000:
            p = step @ p
            b.append(p[broken].sum())
        self.b = np.array(b)
        self.k = np.arange(len(b))

    def failed(self, tau):
        mean = self.clock * tau
        return (poisson.pmf(self.k, mean) @ self.b
                + poisson.sf(self.k[-1], mean))

    def time_at(self, fraction):
        return exp(brentq(lambda u: np.log(self.failed(exp(u)) / fraction),
                          np.log(1e-8), np.log(3.0), xtol=1e-12))

    def slope_at(self, fraction):
        tau = self.time_at(fraction)
        weights = poisson.pmf(self.k[:-1], self.clock * tau)
        density = self.clock * (weights @ np.diff(self.b))
        return tau * density / ((1 - fraction) * -np.log1p(-fraction))


# ---- example parameters --------------------------------------------------
side, layers, cell_nm = 12, 4, 1.0
temperature, base_rate, lowering = 398.0, 1e-4, 0.10
thermal = boltzmann * temperature / charge
g_main = exp(lowering / thermal) - 1
sites = side * side * layers
print(f"gate side {side*cell_nm:.0f} nm, stack {layers*cell_nm:.0f} nm, "
      f"cell {cell_nm:.0f} nm, {sites} cells")
print(f"temperature {temperature:.0f} K, kT {thermal:.5f} eV, "
      f"k0 {base_rate:.1e} 1/s")
print(f"barrier lowering {lowering:.2f} eV gives g = {g_main:.3f}")

# ---- tail amplitude: generating function against all filling orders -------
gs, xs = sp.symbols("g x", positive=True)
closed = 2 * gs / (1 + 2 * gs - sp.exp(2 * gs * xs))
g_test = sp.Rational(7, 3)
for n in range(2, 7):
    total = 0
    for order in permutations(range(n)):
        filled, weight = set(), sp.Integer(1)
        for i in order:
            weight *= 1 + g_test * ((i - 1 in filled) + (i + 1 in filled))
            filled.add(i)
        total += weight
    coefficient = sp.diff(closed.subs(gs, g_test), xs, n).subs(xs, 0)
    assert sp.simplify(coefficient / factorial(n)
                       - total / factorial(n)) == 0
c4_formula = sp.factor(sp.simplify(sp.diff(closed, xs, 4).subs(xs, 0) / 24))
c4 = float(c4_formula.subs(gs, g_main))
print(f"C_4(g) = {c4_formula}")
print(f"C_4 = {c4:.1f}, tail lifetime shortened by factor {c4**0.25:.3f}")

# ---- exact small gate: amplitude, tail slope, simulated distribution ------
exact = {g: ExactSmallGate(additive(g)) for g in (0.0, g_main)}
small_faces = lattice(2, 4)
for g, gate in exact.items():
    amplitude = gate.b[4] * gate.clock**4 / factorial(4) / 4
    assert np.all(gate.b[:4] == 0)
    assert abs(amplitude / (c4 if g else 1.0) - 1) < 1e-9
    assert abs(gate.slope_at(1e-16) - 4) < 0.02
    sample = np.sort(ensemble(rng.exponential(size=(4000, 16)),
                              additive(g), small_faces)[0])
    ranks = np.arange(50, 4000, 100)
    gap = max(abs((r + 0.5) / 4000 - gate.failed(sample[r])) for r in ranks)
    assert gap < 2.2 / np.sqrt(4000)
    print(f"2x2x4 gate, g={g:.2f}: largest CDF gap, simulation "
          f"to exact {gap:.4f}")
shift = exact[0.0].time_at(1e-16) / exact[g_main].time_at(1e-16)
assert abs(shift / c4**0.25 - 1) < 0.01
print("2x2x4 gate, exact local slopes (random, correlated):")
for fraction in (1e-12, 1e-9, 1e-6, 1e-3, 0.1, 0.632):
    print(f"  F={fraction:.3g}: {exact[0.0].slope_at(fraction):.3f}, "
          f"{exact[g_main].slope_at(fraction):.3f}")

# ---- the example gate: paired random and correlated devices ---------------
faces = lattice(side, layers)
thresholds = rng.exponential(size=(1600, sites))
t_random, n_random = ensemble(thresholds, additive(0.0), faces)
t_main, n_main = ensemble(thresholds, additive(g_main), faces)
assert np.all(t_main <= t_random * (1 + 1e-9))
volume_cm3 = sites * (cell_nm * 1e-7)**3
print(f"example gate, {len(t_random)} paired devices:")
for name, t, count in (("random", t_random, n_random),
                       ("correlated", t_main, n_main)):
    beta = weibull_slope(t)
    eta = np.mean(t**beta)**(1 / beta)
    ordered = np.sort(t)
    fit = 1 - np.exp(-(ordered / eta)**beta)
    misfit = np.max(np.abs(fit - (np.arange(len(t)) + 0.5) / len(t)))
    t63, t01 = np.quantile(t, [1 - exp(-1), 0.01]) / base_rate
    print(f"  {name}: slope {beta:.3f}, t63 {t63:.1f} s, t1% {t01:.1f} s")
    print(f"    mean defects {count.mean():.1f}, density "
          f"{count.mean()/volume_cm3:.3e} cm^-3, fit misfit {misfit:.4f}")
ratio, error = slope_ratio(t_main, t_random)
print(f"  slope ratio correlated/random {ratio:.3f} +- {error:.3f}")

# ---- dependence on the strength of the enhancement ------------------------
print("sweep of barrier lowering, first 800 devices:")
for energy in (0.05, 0.10, 0.20, 0.30):
    g = exp(energy / thermal) - 1
    t = (t_main[:800] if energy == lowering
         else ensemble(thresholds[:800], additive(g), faces)[0])
    r, s = slope_ratio(t, t_random[:800])
    t63 = np.quantile(t, 1 - exp(-1))
    print(f"  {energy:.2f} eV: g {g:.1f}, slope {weibull_slope(t):.3f}, "
          f"ratio {r:.3f} +- {s:.3f}, g*tau63 {g*t63:.2f}")

# ---- strong-enhancement limit: the first defect decides -------------------
t_limit, _ = ensemble(thresholds[:800], additive(1e6), faces)
assert abs(weibull_slope(t_limit) - 1) < 0.12
assert abs(t_limit.mean() * sites - 1) < 0.15
print(f"limit g=1e6: slope {weibull_slope(t_limit):.3f}, "
      f"mean tau*cells {t_limit.mean()*sites:.3f}")

# ---- cause: same accelerated event times, positions made random -----------
t_scatter, _ = ensemble(thresholds[:800], additive(g_main), faces,
                        shuffle=True)
assert weibull_slope(t_scatter) > weibull_slope(t_main[:800])
print(f"accelerated but scattered defects: slope "
      f"{weibull_slope(t_scatter):.3f}, t63 "
      f"{np.quantile(t_scatter, 1-exp(-1))/base_rate:.1f} s")

# ---- area scaling of the correlated process -------------------------------
t_quarter, _ = ensemble(rng.exponential(size=(3000, sites // 4)),
                        additive(g_main), lattice(side // 2, layers))
median = np.median(t_main)
scaled = np.mean(t_quarter > median)**4
assert abs(scaled - 0.5) < 0.09
print(f"area law: survival at median {np.mean(t_main > median):.3f}, "
      f"from quarter-area gates {scaled:.3f}")

# ---- neglected effects, each with its own random reference ----------------
print("neglected effects (random slope, correlated slope, ratio):")


def report(name, correlated, random):
    r, s = slope_ratio(correlated, random)
    print(f"  {name}: {weibull_slope(random):.3f}, "
          f"{weibull_slope(correlated):.3f}, {r:.3f} +- {s:.3f}")


part = thresholds[:500]
slow_factor, grown_fraction = 0.1, 0.01
slow = part.copy()
slow[:, :side * side] /= slow_factor
grown = part.copy()
grown[rng.random(part.shape) < grown_fraction] = 0.0
for name, rows in ((f"interfacial layer rate x{slow_factor}", slow),
                   (f"grown-in {grown_fraction/(cell_nm*1e-7)**3:.0e} cm^-3",
                    grown)):
    report(name, ensemble(rows, additive(g_main), faces)[0],
           ensemble(rows, additive(0.0), faces)[0])
diagonal = lattice(side, layers, diagonal=True)
report("diagonal contacts conduct",
       ensemble(part, additive(g_main), faces, diagonal)[0],
       ensemble(part, additive(0.0), faces, diagonal)[0])
report("multiplicative enhancement",
       ensemble(part, [(1 + g_main)**m for m in range(7)], faces)[0],
       t_random[:500])
fine_faces = lattice(15, 5)
fine = rng.exponential(size=(400, 15 * 15 * 5))
report(f"cell {layers*cell_nm/5:.1f} nm, five layers",
       ensemble(fine, additive(g_main), fine_faces)[0],
       ensemble(fine, additive(0.0), fine_faces)[0])

print("verified")
```

Running it gives:

```
gate side 12 nm, stack 4 nm, cell 1 nm, 576 cells
temperature 398 K, kT 0.03430 eV, k0 1.0e-04 1/s
barrier lowering 0.10 eV gives g = 17.462
C_4(g) = (g + 1)*(g**2 + 6*g + 3)/3
C_4 = 2539.7, tail lifetime shortened by factor 7.099
2x2x4 gate, g=0.00: largest CDF gap, simulation to exact 0.0130
2x2x4 gate, g=17.46: largest CDF gap, simulation to exact 0.0076
2x2x4 gate, exact local slopes (random, correlated):
  F=1e-12: 4.001, 4.003
  F=1e-09: 4.008, 4.018
  F=1e-06: 4.035, 4.087
  F=0.001: 4.014, 4.126
  F=0.1: 3.280, 3.154
  F=0.632: 2.330, 1.981
example gate, 1600 paired devices:
  random: slope 3.913, t63 2428.2 s, t1% 822.5 s
    mean defects 114.3, density 1.984e+20 cm^-3, fit misfit 0.0176
  correlated: slope 3.960, t63 288.0 s, t1% 107.8 s
    mean defects 49.6, density 8.614e+19 cm^-3, fit misfit 0.0269
  slope ratio correlated/random 1.012 +- 0.022
sweep of barrier lowering, first 800 devices:
  0.05 eV: g 3.3, slope 4.455, ratio 1.110 +- 0.036, g*tau63 0.25
  0.10 eV: g 17.5, slope 4.047, ratio 1.008 +- 0.036, g*tau63 0.50
  0.20 eV: g 339.8, slope 2.262, ratio 0.563 +- 0.026, g*tau63 1.53
  0.30 eV: g 6291.6, slope 1.200, ratio 0.299 +- 0.010, g*tau63 13.05
limit g=1e6: slope 1.037, mean tau*cells 1.040
accelerated but scattered defects: slope 6.384, t63 421.0 s
area law: survival at median 0.500, from quarter-area gates 0.509
neglected effects (random slope, correlated slope, ratio):
  interfacial layer rate x0.1: 3.129, 3.396, 1.085 +- 0.086
  grown-in 1e+19 cm^-3: 3.753, 3.269, 0.871 +- 0.029
  diagonal contacts conduct: 2.993, 3.582, 1.197 +- 0.056
  multiplicative enhancement: 4.010, 3.959, 0.987 +- 0.061
  cell 0.8 nm, five layers: 5.178, 5.376, 1.038 +- 0.036
verified
```
